# Lowest Landau level: analytic states, projected potentials and non-commuting coordinates: a numerical check

```python
"""
Lowest Landau level (LLL) of an electron in a plane, Rydberg atomic units
(hbar = 1, 2m = 1, length a0, energy Ry), field along the negative third axis.
b = e B / hbar in a0^-2, w = x + i y, H = pi_x^2 + pi_y^2.
Results under test:
  LLL states are f(w) exp(-b|w|^2/4), with energy b;
  projection puts conj(w) to the left and replaces it by (2/b) d/dw;
  P exp(ik.r) P = exp(-k^2/4b) exp(ik.R), with R = (X, Y) = (PxP, PyP);
  [X, Y] = -i/b.
Example: Gaussian well V = -V0 exp(-r^2/s^2), projected and unprojected.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import expm, eigh_tridiagonal

b, V0, s = 2.0, 0.4, 2.0

# ---- Analytic functions times the Gaussian: symbolic Hamiltonian ----
xs, ys = sp.symbols("x y", real=True)
bs = sp.symbols("b", positive=True)
gauss = sp.exp(-bs * (xs**2 + ys**2) / 4)


def pi_x(psi):
    return -sp.I * sp.diff(psi, xs) + bs * ys / 2 * psi


def pi_y(psi):
    return -sp.I * sp.diff(psi, ys) - bs * xs / 2 * psi


def hamiltonian_prefactor(F):
    """Return G, where H (F gauss) = G gauss."""
    psi = F * gauss
    result = pi_x(pi_x(psi)) + pi_y(pi_y(psi))
    return sp.expand(sp.expand(result.subs(gauss, 1)))


ws = xs + sp.I * ys
analytic = ws**3 - 2 * sp.I * ws + 1
assert sp.expand(hamiltonian_prefactor(analytic) - bs * analytic) == 0

# ---- Two-dimensional quadrature with weight exp(-b r^2/2) ----
nodes, node_weights = np.polynomial.hermite.hermgauss(80)
ux, uy = [g.ravel() for g in np.meshgrid(nodes, nodes)]
weights = np.outer(node_weights, node_weights).ravel()
x, y = ux * np.sqrt(2 / b), uy * np.sqrt(2 / b)
w = x + 1j * y
area = 2 / b * weights

# Excess energy of a function that is not analytic
mixed = ws * sp.conjugate(ws) + ws**2 + sp.conjugate(ws)
mixed = sp.expand(mixed)
F_num = sp.lambdify((xs, ys), mixed, "numpy")(x, y)
HF_num = sp.lambdify((xs, ys), hamiltonian_prefactor(mixed).subs(bs, 2),
                     "numpy")(x, y)
norm_mixed = np.sum(area * abs(F_num)**2)
excess = np.sum(area * np.conj(F_num) * HF_num) - b * norm_mixed
dbar_F = w + 1  # derivative of w*conj(w) + w^2 + conj(w) by conj(w)
excess_rule = 4 * np.sum(area * abs(dbar_F)**2)
assert abs(excess - excess_rule) < 1e-8 * excess_rule
excess_per_norm = excess.real / norm_mixed

# ---- Matrices in the LLL basis, from their defining integrals ----
M = 40
basis = [np.full(w.shape, np.sqrt(b / (2 * np.pi)), dtype=complex)]
for m in range(M - 1):
    basis.append(basis[-1] * w * np.sqrt(b / (2 * (m + 1))))
basis = np.array(basis)


def matrix(values):
    return np.conj(basis) @ (area * values * basis).T


assert np.allclose(matrix(np.ones_like(x)), np.eye(M), atol=1e-9)
X, Y = matrix(x), matrix(y)
commutator = X @ Y - Y @ X
assert np.allclose(commutator[:-1, :-1], -1j / b * np.eye(M - 1), atol=1e-9)
# a finite matrix commutator is traceless, so the last element must differ
assert abs(commutator[-1, -1] - 1j * (M - 1) / b) < 1e-8
excursion_xy = (matrix(x * y) - X @ Y)[:6, :6]
excursion_xx = (matrix(x * x) - X @ X)[:6, :6]
assert np.allclose(excursion_xy, 1j / (2 * b) * np.eye(6), atol=1e-9)
assert np.allclose(excursion_xx, 1 / (2 * b) * np.eye(6), atol=1e-9)
delta_X = np.sqrt((X @ X)[0, 0].real - X[0, 0].real**2)
delta_Y = np.sqrt((Y @ Y)[0, 0].real - Y[0, 0].real**2)
assert abs(delta_X * delta_Y - 1 / (2 * b)) < 1e-9

# ---- Ordering rule for a polynomial potential ----
W, Wbar = sp.symbols("W Wbar")
poly_xy = xs**4 - 2 * xs * ys**2 + 3 * xs * ys
poly_w = sp.Poly(sp.expand(poly_xy.subs(
    {xs: (W + Wbar) / 2, ys: (W - Wbar) / (2 * sp.I)})), Wbar, W)
size = 6
norm = [np.sqrt((b / 2)**(m + 1) / (np.pi * math.factorial(m)))
        for m in range(size)]
ordered = np.zeros((size, size), dtype=complex)
for (p, q), coefficient in poly_w.terms():
    for n in range(size):
        power = n + q - p
        if 0 <= power < size:
            derivative = math.factorial(n + q) / math.factorial(power)
            ordered[power, n] += (complex(coefficient) * (2 / b)**p
                                  * derivative * norm[n] / norm[power])
direct = matrix(x**4 - 2 * x * y**2 + 3 * x * y)[:size, :size]
assert np.allclose(direct, ordered, atol=1e-8)
r2_direct = matrix(x**2 + y**2)[0, 0].real
r2_guiding = (X @ X + Y @ Y)[0, 0].real
assert abs(r2_direct - 2 / b) < 1e-9
assert abs(r2_guiding - 1 / b) < 1e-9

# ---- Projection kernel, for conj(w) and for a plane wave ----
w0 = 0.6 - 0.3j


def project_at_w0(values):
    return b / (2 * np.pi) * np.sum(area * np.exp(b * w0 * np.conj(w) / 2)
                                    * values)


assert abs(project_at_w0(np.conj(w) * w**3) - 2 / b * 3 * w0**2) < 1e-9
kx, ky = 0.7, -0.4
kappa, k2 = kx + 1j * ky, kx**2 + ky**2
wave = np.exp(1j * (kx * x + ky * y))
shifted = w0 + 1j * kappa / b
wave_rule = (np.exp(-k2 / (2 * b) + 1j * np.conj(kappa) * w0 / 2)
             * (shifted**2 + 1))
assert abs(project_at_w0(wave * (w**2 + 1)) - wave_rule) < 1e-9
weyl_wave = np.exp(-k2 / (4 * b)) * expm(1j * (kx * X + ky * Y))
assert np.allclose(matrix(wave)[:6, :6], weyl_wave[:6, :6], atol=1e-9)

# ---- Fourier form of the rule for a Gaussian well away from the origin ----
cx, cy = 0.5, -0.3
off_centre = matrix(-V0 * np.exp(-((x - cx)**2 + (y - cy)**2) / s**2))
width = s**2 / 4 + 1 / (4 * b)
k_nodes, k_weights = np.polynomial.hermite.hermgauss(24)
fourier = np.zeros((5, 5), dtype=complex)
for ui, wi in zip(k_nodes, k_weights):
    for uj, wj in zip(k_nodes, k_weights):
        qx, qy = ui / np.sqrt(width), uj / np.sqrt(width)
        phase = np.exp(-1j * (qx * cx + qy * cy))
        fourier += wi * wj * phase * expm(1j * (qx * X + qy * Y))[:5, :5]
fourier *= -V0 * s**2 / (4 * np.pi * width)
assert np.allclose(off_centre[:5, :5], fourier, atol=1e-7)

# Depth after averaging the centred well with the density (b/pi) exp(-b r^2)
smeared_depth = np.sum(weights * -V0 * np.exp(-(ux**2 + uy**2) / (b * s**2))
                       ) / np.pi
assert abs(smeared_depth + V0 * s**2 / (s**2 + 1 / b)) < 1e-10

# ---- Centred well: projected values and the unprojected radial problem ----
alpha = 1 + 2 / (b * s**2)
well = matrix(-V0 * np.exp(-(x**2 + y**2) / s**2))[:4, :4]
v = np.array([-V0 * alpha**(-(m + 1)) for m in range(4)])
assert np.allclose(well, np.diag(v), atol=1e-9)


def radial_energy(m, depth, step=0.002, r_max=8.0):
    """Lowest energy at angular momentum m, by finite differences."""
    count = int(round(r_max / step))
    r = (np.arange(count) + 0.5) * step
    diagonal = (2 / step**2 + m**2 / r**2 + b**2 * r**2 / 4 - m * b
                - depth * np.exp(-r**2 / s**2))
    edge = np.arange(1, count) * step
    off = -edge / (step**2 * np.sqrt(r[:-1] * r[1:]))
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


free = np.array([radial_energy(m, 0.0) for m in range(4)])
assert np.allclose(free, b, atol=1e-4)
negative_m = radial_energy(-1, 0.0)
assert abs(negative_m - 3 * b) < 1e-4  # the other sign of m is not in the LLL
# the grid error of the free level is removed by taking the shift
shift = np.array([radial_energy(m, V0) for m in range(4)]) - free
error = shift - v
assert np.all(error < 0)
half_error = radial_energy(0, V0 / 2) - free[0] - v[0] / 2
ratio = error[0] / half_error
assert abs(ratio - 4) < 0.15
q_level = (alpha - 1) / alpha
second_order = -V0**2 / (2 * b * alpha**2) * sum(
    q_level**(2 * n) / n for n in range(1, 40))
# combination of two depths that cancels the third-order term
quadratic_part = 8 * half_error - error[0]
assert abs(quadratic_part / second_order - 1) < 0.01

# ---- Output ----
a0 = constants.physical_constants["Bohr radius"][0]
rydberg_eV = constants.physical_constants[
    "Rydberg constant times hc in eV"][0]
tesla = b * constants.hbar / (constants.e * a0**2)
print(f"field parameter b = {b:.3f} a0^-2")
print(f"magnetic field B = {tesla:.4e} T")
print(f"magnetic length l = {1 / np.sqrt(b):.5f} a0")
print(f"LLL energy b = {b:.3f} Ry, gap 2b = {2 * b:.3f} Ry")
print(f"lowest free energy at m = -1: {negative_m:.4f} Ry")
print(f"excess energy of |w|^2 + w^2 + conj(w): {excess_per_norm:.5f} Ry")
print(f"matrix size M = {M}")
print(f"Im [X,Y], first diagonal element = {commutator[0, 0].imag:.5f} a0^2")
print(f"Im [X,Y], last diagonal element = {commutator[-1, -1].imag:.5f} a0^2")
print(f"Im (PxyP - XY), m = 0: {excursion_xy[0, 0].imag:.5f} a0^2")
print(f"Px^2P - X^2, m = 0: {excursion_xx[0, 0].real:.5f} a0^2")
print(f"P r^2 P, m = 0: {r2_direct:.5f} a0^2")
print(f"X^2 + Y^2, m = 0: {r2_guiding:.5f} a0^2")
print(f"Delta X * Delta Y, m = 0: {delta_X * delta_Y:.5f} a0^2")
print(f"well depth V0 = {V0:.3f} Ry, range s = {s:.3f} a0")
print(f"alpha = {alpha:.5f} (no unit)")
print(f"smeared potential at the centre = {smeared_depth:.5f} Ry")
for m in range(4):
    print(f"m = {m}: projected v_m = {v[m]:.5f} Ry")
    print(f"m = {m}: projected energy = {b + v[m]:.5f} Ry")
    print(f"m = {m}: unprojected energy = {b + shift[m]:.5f} Ry")
    print(f"m = {m}: unprojected - projected = {error[m]:.6f} Ry")
print(f"v_0 converted = {v[0] * rydberg_eV:.4f} eV")
print(f"second-order estimate, m = 0: {second_order:.6f} Ry")
print(f"difference at half depth, m = 0: {half_error:.6f} Ry")
print(f"ratio of differences, full to half depth = {ratio:.3f} (no unit)")
print("success")
```

Printed output:

```
field parameter b = 2.000 a0^-2
magnetic field B = 4.7010e+05 T
magnetic length l = 0.70711 a0
LLL energy b = 2.000 Ry, gap 2b = 4.000 Ry
lowest free energy at m = -1: 6.0000 Ry
excess energy of |w|^2 + w^2 + conj(w): 1.60000 Ry
matrix size M = 40
Im [X,Y], first diagonal element = -0.50000 a0^2
Im [X,Y], last diagonal element = 19.50000 a0^2
Im (PxyP - XY), m = 0: 0.25000 a0^2
Px^2P - X^2, m = 0: 0.25000 a0^2
P r^2 P, m = 0: 1.00000 a0^2
X^2 + Y^2, m = 0: 0.50000 a0^2
Delta X * Delta Y, m = 0: 0.25000 a0^2
well depth V0 = 0.400 Ry, range s = 2.000 a0
alpha = 1.25000 (no unit)
smeared potential at the centre = -0.35556 Ry
m = 0: projected v_m = -0.32000 Ry
m = 0: projected energy = 1.68000 Ry
m = 0: unprojected energy = 1.67898 Ry
m = 0: unprojected - projected = -0.001024 Ry
m = 1: projected v_m = -0.25600 Ry
m = 1: projected energy = 1.74400 Ry
m = 1: unprojected energy = 1.74267 Ry
m = 1: unprojected - projected = -0.001335 Ry
m = 2: projected v_m = -0.20480 Ry
m = 2: projected energy = 1.79520 Ry
m = 2: unprojected energy = 1.79390 Ry
m = 2: unprojected - projected = -0.001303 Ry
m = 3: projected v_m = -0.16384 Ry
m = 3: projected energy = 1.83616 Ry
m = 3: unprojected energy = 1.83503 Ry
m = 3: unprojected - projected = -0.001128 Ry
v_0 converted = -4.3538 eV
second-order estimate, m = 0: -0.001045 Ry
difference at half depth, m = 0: -0.000259 Ry
ratio of differences, full to half depth = 3.958 (no unit)
success
```
